# Can TiO2 coexist with silicon? A test from formation enthalpies

**Question**

I want to know whether a TiO$_2$ film can sit directly on silicon without reacting. My idea was to see whether silicon can take the oxygen away from titanium, so I wrote

$$
\mathrm{TiO_2+Si\rightarrow Ti+SiO_2}.
$$

With rough formation enthalpies of $-940$ kJ/mol for TiO$_2$ and $-910$ kJ/mol for SiO$_2$, this costs $+30$ kJ per mole of TiO$_2$. I concluded that the contact is stable. But the exercise I am working on says that I should balance the reaction to TiSi$_2$ and SiO$_2$, and that the contact then turns out unstable by roughly 100 kJ per mole of TiO$_2$.

How can the choice of products change the verdict? How do I know that there isn't yet another reaction that changes it back? And does an enthalpy at room temperature say anything about a 5 nm film annealed at 1000 K?

**Answer**

Your arithmetic is right, but the conclusion doesn't follow from it. One uphill reaction shows only that the system will not take that particular route. Two phases coexist in equilibrium if no reaction between them lowers the Gibbs energy. Stability therefore needs every possible reaction to be considered, whereas instability needs one downhill reaction. That asymmetry also answers your second question: once a downhill reaction has been found, no further reaction can restore stability.

**Balancing the reaction**

Write the reaction with unknown coefficients,

$$
a\,\mathrm{TiO_2}+b\,\mathrm{Si}\rightarrow c\,\mathrm{TiSi_2}+d\,\mathrm{SiO_2}.
$$

Each element must be conserved:

- Titanium: $a=c$.
- Oxygen: $2a=2d$, so $d=a$.
- Silicon: $b=2c+d=2a+a=3a$.

Only the overall scale is free. Per mole of TiO$_2$, $a=1$ and

$$
\mathrm{TiO_2+3\,Si\rightarrow TiSi_2+SiO_2}.
$$

Of the three silicon atoms, two enter the silicide and one takes the oxygen.

**The reaction enthalpy**

The formation enthalpy $H$ of a compound is its enthalpy minus that of its elements in their reference states. For a phase containing $a_k$ atoms of element $k$, the enthalpy is thus $h=H+\sum_k a_k h_k$, where $h_k$ is the enthalpy of the element per atom (all per mole). Products minus reactants gives

$$
\Delta H=H(\mathrm{TiSi_2})+H(\mathrm{SiO_2})-H(\mathrm{TiO_2})-3H(\mathrm{Si}).
$$

The terms in $h_k$ have dropped out because both sides contain the same number of atoms of each element. In an unbalanced reaction they would remain, and the result would depend on an arbitrary energy zero. Silicon is an element in its reference state, so $H(\mathrm{Si})=0$.

I use rough room-temperature values for crystalline phases, with two significant figures: $-130$ kJ/mol for TiSi$_2$ and your two values for the oxides. Then

$$
\Delta H=-130-910-(-940)=-100\ \text{kJ per mole of TiO}_2,
$$

or $-1.04$ eV per TiO$_2$ formula unit. The negative sign means that heat is released.

This is a modest difference between large numbers, so the input errors matter. Rounding to the nearest 10 kJ/mol leaves up to 5 kJ/mol in each compound. If all three errors conspire, they add to 15 kJ/mol, and $\Delta H$ lies between $-115$ and $-85$ kJ/mol. A larger uncertainty is the scatter among tabulated values for TiSi$_2$, which runs roughly from $-130$ to $-170$ kJ/mol. The second value gives $-170-910+940=-140$ kJ/mol. The choice of silicide value thus moves the energy released between about 100 and 140 kJ, and rounding can shift either figure by up to 15 kJ. The sign is the same throughout.

**Why your reaction gave the opposite sign**

The full reaction is the sum of two steps:

$$
\begin{aligned}
\mathrm{TiO_2+Si}&\rightarrow\mathrm{Ti+SiO_2}, &\Delta H&=+30\ \text{kJ/mol},\\
\mathrm{Ti+2\,Si}&\rightarrow\mathrm{TiSi_2}, &\Delta H&=-130\ \text{kJ/mol}.
\end{aligned}
$$

TiO$_2$ holds its oxygen slightly more strongly than SiO$_2$ does ($-470$ against $-455$ kJ per mole of O), which is what you found. This compares the dioxides only: titanium metal binds its first oxygen much more strongly, about $-540$ kJ per mole of O in TiO. But metallic titanium next to silicon is itself far from equilibrium. The silicide repays the 30 kJ and leaves 100 kJ over. These are terms in an energy balance, not a mechanism: metallic titanium need not appear on the way.

The silicide is needed to make complete reduction downhill, but the contact would be unstable even without it. Silicon can take part of the oxygen and leave a lower titanium oxide. Turning two moles of TiO$_2$ into one mole of Ti$_2$O$_3$ and half a mole of O$_2$ costs roughly 370 kJ, so $H(\mathrm{Ti_2O_3})\approx2(-940)+370=-1510$ kJ/mol. With this value and a rough $-540$ kJ/mol for TiO,

$$
\begin{aligned}
\mathrm{4\,TiO_2+Si}&\rightarrow\mathrm{2\,Ti_2O_3+SiO_2}:\\
\Delta H&=\frac{2(-1510)-910+4(940)}{4}=-42.5\ \text{kJ},\\[2pt]
\mathrm{2\,TiO_2+Si}&\rightarrow\mathrm{2\,TiO+SiO_2}:\\
\Delta H&=\frac{2(-540)-910+2(940)}{2}=-55\ \text{kJ},
\end{aligned}
$$

both per mole of TiO$_2$. The second figure is the less certain: older tables give about $-520$ kJ/mol for TiO, which changes it to about $-35$ kJ, still downhill. These reactions need only 0.25 and 0.5 mole of silicon per mole of TiO$_2$, so they matter when silicon is scarce. On a wafer it is abundant, and the reduction can go all the way to the silicide.

**Making sure that no reaction was overlooked**

Instability is already settled, but one may ask whether 100 kJ is the whole driving force or whether other products lie lower still. That is a convex-hull problem: among all mixtures of phases with the given composition, find the one of lowest enthalpy. It can be solved by hand with chemical potentials.

Give each element a number $\mu_k$ in kJ per mole of atoms, measured from its reference state, such that every phase $i$ satisfies

$$
\sum_k a_{ik}\mu_k\le H_i .
$$

Now take any mixture with amounts $n_i\ge0$ containing $b_k$ moles of element $k$, so that $\sum_i n_i a_{ik}=b_k$. Multiplying each inequality by $n_i$ and adding gives

$$
\sum_i n_iH_i\;\ge\;\sum_i n_i\sum_k a_{ik}\mu_k=\sum_k b_k\mu_k .
$$

The right-hand side depends only on the composition, so it is a lower limit for every mixture. A mixture that reaches it lies on the hull.

For excess silicon, choose the $\mu_k$ so that Si, SiO$_2$ and TiSi$_2$ satisfy their conditions as equalities:

$$
\mu_{\rm Si}=0,\qquad 2\mu_{\rm O}=-910,\qquad \mu_{\rm Ti}=-130 .
$$

Hence $\mu_{\rm O}=-455$. The other compounds must satisfy the inequality as well. The left side of each entry is $\sum_k a_{ik}\mu_k$ and the right side is $H_i$:

- TiO$_2$: $-130-910=-1040\le-940$.
- Ti$_2$O$_3$: $-260-1365=-1625\le-1510$.
- TiO: $-130-455=-585\le-540$.
- Ti$_5$Si$_3$: $-650\le-580$.
- TiSi: $-130\le-130$.

The elements Ti and O satisfy it too, since their $\mu_k$ are negative. For one mole of TiO$_2$ and $x$ moles of silicon the lower limit is $\mu_{\rm Ti}+2\mu_{\rm O}+x\mu_{\rm Si}=-1040$ kJ. If $x\ge3$, the mixture TiSi$_2$ + SiO$_2$ + $(x-3)$ Si reaches it. The unreacted mixture has $-940$ kJ, so the drop to the hull is 100 kJ, the same as $-\Delta H$. A direct numerical minimization at $x=6$ gives the same drop.

The equality for TiSi shows a limit of the rounded data: they cannot tell TiSi$_2$ from TiSi + Si. The hull energy is unaffected. With the stronger silicide values ($-170$ for TiSi$_2$, $-150$ for TiSi) the tie disappears, and the minimization at $x=6$ returns 1 mole of TiSi$_2$, 1 of SiO$_2$ and 3 of silicon, with no TiO$_2$.

The list omits the silicides Ti$_3$Si and Ti$_5$Si$_4$, the oxide Ti$_3$O$_5$, the higher suboxides and oxygen dissolved in the metal or silicides. The 100 kJ is therefore the drop within this list. With the potentials above, for instance, a Ti$_5$Si$_4$ enthalpy below $5\mu_{\rm Ti}=-650$ kJ/mol would make the drop larger. Published values near $-710$ to $-730$ kJ/mol do lie below this threshold. With the weaker silicide values they would raise the drop to 112–116 kJ, with Ti$_5$Si$_4$ + Si as product; with the stronger values the drop stays at 140 kJ and the product stays TiSi$_2$. Adding phases can only lower the hull or leave it alone, so none of them could rescue the contact.

**The same test on an oxide that passes**

The potentials also give a quick criterion for coexistence. If TiO$_2$ and silicon are to coexist in equilibrium, a single set of potentials must turn both their conditions into equalities: $\mu_{\rm Si}=0$ and $\mu_{\rm Ti}+2\mu_{\rm O}=-940$. That SiO$_2$ does not form requires $2\mu_{\rm O}\le-910$, and therefore

$$
\mu_{\rm Ti}=-940-2\mu_{\rm O}\ge-940+910=-30 .
$$

That TiSi$_2$ does not form requires $\mu_{\rm Ti}\le-130$. The two demands miss each other by 100 kJ/mol, which is the driving force again.

For MgO on silicon, take rough enthalpies of $-600$ for MgO and $-80$ for Mg$_2$Si. The silicates MgSiO$_3$ and Mg$_2$SiO$_4$ lie about 35 and 60 kJ/mol below their constituent oxides, so

$$
\begin{aligned}
H(\mathrm{MgSiO_3})&=-600-910-35=-1545,\\
H(\mathrm{Mg_2SiO_4})&=-1200-910-60=-2170 .
\end{aligned}
$$

Coexistence now means $\mu_{\rm Si}=0$ and $\mu_{\rm Mg}=-600-\mu_{\rm O}$. The four competing compounds demand:

- SiO$_2$: $2\mu_{\rm O}\le-910$, so $\mu_{\rm O}\le-455$.
- MgSiO$_3$: $\mu_{\rm Mg}+3\mu_{\rm O}=-600+2\mu_{\rm O}\le-1545$, so $\mu_{\rm O}\le-472.5$.
- Mg$_2$SiO$_4$: $2\mu_{\rm Mg}+4\mu_{\rm O}=-1200+2\mu_{\rm O}\le-2170$, so $\mu_{\rm O}\le-485$.
- Mg$_2$Si: $2\mu_{\rm Mg}\le-80$, so $\mu_{\rm O}\ge-560$.

All are met for $-560\le\mu_{\rm O}\le-485$, where the elements Mg and O also satisfy their conditions. A window exists, so within this list MgO and silicon coexist in any proportion. The reaction that sets both edges of the window is

$$
\mathrm{4\,MgO+2\,Si\rightarrow Mg_2SiO_4+Mg_2Si},
$$

with $\Delta H=(-2170-80+2400)/4=+37.5$ kJ per mole of MgO. Unlike the verdict on TiO$_2$, this one depends on the list being complete, because a missing phase could close the window. It is also a statement about enthalpies of condensed phases, without a correction for temperature. It does not cover an open system: for $\mathrm{4\,MgO+Si\rightarrow Mg_2SiO_4+2\,Mg(g)}$, rough data give a magnesium pressure of order $10^{-4}$ Torr at 1000 K, so in vacuum magnesium can be lost.

**From enthalpy to Gibbs energy**

At fixed temperature and pressure the criterion is $\Delta G<0$. Let the reaction advance by $\xi$ moles. For pure condensed phases with molar Gibbs energies $g_i$, the total is

$$
\begin{aligned}
G(\xi)={}&(n_{\rm TiO_2}-\xi)\,g_{\rm TiO_2}+(n_{\rm Si}-3\xi)\,g_{\rm Si}\\
&+\xi\,g_{\rm TiSi_2}+\xi\,g_{\rm SiO_2}
=G(0)+\xi\,\Delta G .
\end{aligned}
$$

There is no mixing entropy, so no partial equilibrium stops the reaction halfway. If $\Delta G<0$, $G$ falls along this route until TiO$_2$ or silicon runs out.

To find $\Delta G$ at temperature $T$, start from $T_0=298.15$ K and treat the heat-capacity difference $\Delta C_p$ as constant. Since $d\Delta H/dT=\Delta C_p$ and $d\Delta S/dT=\Delta C_p/T$,

$$
\begin{aligned}
\Delta H(T)&=\Delta H+\Delta C_p(T-T_0),\\
\Delta S(T)&=\Delta S+\Delta C_p\ln(T/T_0).
\end{aligned}
$$

Inserting these in $\Delta G=\Delta H(T)-T\Delta S(T)$ gives

$$
\Delta G(T)=\Delta H-T\Delta S+\Delta C_p\left[T-T_0-T\ln\frac{T}{T_0}\right].
$$

With rough entropies and heat capacities in J/(mol K),

$$
\begin{aligned}
\Delta S&=61+41-51-3(19)=-6,\\
\Delta C_p&=65+44-55-3(20)=-6 .
\end{aligned}
$$

At 1000 K the entropy term is $-T\Delta S=+6$ kJ/mol. The bracket is about $-508$ K, so the last term is $+3$ kJ/mol. Thus

$$
\Delta G(1000\ \mathrm K)\approx-100+6+3=-91\ \text{kJ/mol}.
$$

The constant $\Delta C_p$ is crude. With tabulated $C_p(T)$ it changes sign between 500 and 700 K, and the last term drops to about $+1$ kJ/mol, giving $-93$; unrounded enthalpies and entropies give about $-95$. The value is good to a few kJ/mol, and $-91$ is on the cautious side. The entropy change is small here because every phase is a solid and no gas is released or consumed. For a reaction that makes gas, the room-temperature enthalpy would be a much poorer guide.

**A 5 nm film**

A film of thickness $t$ contains $t/V$ moles of TiO$_2$ per unit area, where $V\approx19$ cm$^3$/mol is the molar volume of rutile (anatase, common in thin films, has about 20.5). If the reaction adds interface energy $\Delta\gamma$, the energy change per area is

$$
\Delta E=\frac{t}{V}\Delta H+\Delta\gamma .
$$

It is negative when $t$ exceeds

$$
t^*=\frac{V\Delta\gamma}{|\Delta H|}
=\frac{(19\times10^{-6})(2)}{100\times10^3}\ \text{m}\approx0.4\ \text{nm},
$$

taking $\Delta\gamma=2$ J/m$^2$ as a rough allowance. This is about the size of a lattice spacing, where a continuous film with a bulk enthalpy has lost its meaning. For 5 nm the same interface energy costs $V\Delta\gamma/t=7.6$ kJ per mole of TiO$_2$, too little to change the sign.

The thickness of each layer follows from its molar volume. With 12, 26 and 27 cm$^3$/mol for Si, TiSi$_2$ and glassy SiO$_2$, full conversion consumes $5\times3\times12/19=9.5$ nm of silicon. It forms $5\times26/19=6.8$ nm of TiSi$_2$ and $5\times27/19=7.1$ nm of SiO$_2$, if they grow as flat, dense layers.

The volume changes by $26+27-19-36=-2$ cm$^3$/mol out of 55, or $-3.6$ percent. If none of this could relax, a bulk modulus $B\approx100$ GPa would give a strain energy $\tfrac12B(\Delta V/V_{\rm i})^2V_{\rm i}\approx3.6$ kJ/mol, with $V_{\rm i}=55$ cm$^3$/mol the initial volume.

Now add the main corrections for a rutile film with the unfavourable sign, in kJ/mol: 15 for rounded enthalpies, 3 for rounded entropies, 8 for silica forming as a glass instead of a crystal, 7.6 for interfaces and 3.6 for strain:

$$
-91+15+3+8+7.6+3.6\approx-54 .
$$

The strain entry is the weakest, because $\Delta V$ is a small difference of rounded volumes. Rounding alone could make it $-5$ cm$^3$/mol. Strain energy grows as the square, so the entry would become $3.6\times(5/2)^2\approx23$ kJ/mol and the total about $-35$. The entry is also proportional to the assumed $B$: in this worst case the total is about $-13$ at 200 GPa and would change sign only near 260 GPa, with no relaxation at all. The sum is a rough budget, not a rigorous bound, but the sign survives it for $B$ below that value.

**What this says about a real film**

A few nanometres of TiO$_2$ on silicon, with anneals near 1000 K, is a realistic setting for oxide electronics. The calculation compares equilibrium states, which a real film need not reach. Atoms must cross the product layers, and $\Delta G$ contains no rate. A film can therefore survive a short anneal although it is unstable; how long it lasts has to come from diffusion and reaction rates.

Real stacks may also have a thin SiO$_2$ layer between TiO$_2$ and silicon. It separates the reactants and can slow them down, but it does not change $\Delta H$: SiO$_2$ that was there at the start appears on both sides of the reaction and cancels. Such a layer is a kinetic barrier, useful only for temperatures and times at which transport through it is slow enough.

The system must also be closed. With plenty of oxygen, the silicide itself burns:

$$
\begin{aligned}
\mathrm{TiSi_2+3\,O_2}&\rightarrow\mathrm{TiO_2+2\,SiO_2},\\
\Delta H&=-940-1820+130=-2630\ \text{kJ/mol}.
\end{aligned}
$$

TiO$_2$ can then remain, but silicon exposed to that oxygen turns into SiO$_2$, so this does not make TiO$_2$ and silicon coexist.

In vacuum the loss can go the other way, through $\mathrm{Si+SiO_2\rightarrow2\,SiO(g)}$. Rough values of $-100$ kJ/mol and 210 J/(mol K) for the gas give a reaction enthalpy of $2(-100)+910=710$ kJ/mol and an entropy of $420-19-41=360$ J/(mol K). Two moles of gas form, so equilibrium requires $(p/p_0)^2=\exp[-(\Delta H-T\Delta S)/RT]$ with $p_0=1$ bar, and

$$
p=p_0\exp\left[-\frac{710\,000-360\,T}{2RT}\right]\approx5\times10^{-7}\ \text{Torr}
$$

at $T=1000$ K. This is an order of magnitude, since the data are rough and not corrected for heat capacity. If the SiO is pumped away, silica is lost and the closed-system balance no longer fixes the final products. Removing a product does not restore the original contact.

So the exercise is right about the sign, and its 100 kJ corresponds to the weaker of the tabulated silicide enthalpies. Your reaction to metallic titanium is uphill, as you found, but silicon has other ways to reduce TiO$_2$. The inputs and intermediate values are collected in the numerical output below.

## Numbers as computed

```
Rough inputs: H in kJ/mol, S and Cp in J/(mol K), V in cm3/mol
TiO2: H -940, S 51, Cp 55, V 19
Si: H 0, S 19, Cp 20, V 12
TiSi2: H -130, S 61, Cp 65, V 26
SiO2: H -910, S 41, Cp 44, V 27
H of TiO, TiSi, Ti5Si3: -540, -130, -580 kJ/mol
2 TiO2 -> Ti2O3 + 1/2 O2: 370 kJ/mol Ti2O3
H of Ti2O3 from that: -1510 kJ/mol
Strong silicide set, H of TiSi2, TiSi: -170, -150 kJ/mol
Coefficients TiO2, Si, TiSi2, SiO2: [-1, -3, 1, 1]
Energies below are in kJ per mole of TiO2 unless stated
Reaction enthalpy: -100
Reaction enthalpy: -1.04 eV per TiO2
Reaction enthalpy, strong silicide set: -140
Hull drop at x = 6: -100
Hull drop at x = 6, strong set: -140
Strong set, moles at hull: Si 3, SiO2 1, TiSi2 1
TiO2 + Si -> Ti + SiO2: 30
Hull drop, no silicide or suboxide: 0
Reduction to Ti2O3 + SiO2 (x = 0.25): -42.5
Reduction to TiO + SiO2 (x = 0.5): -55.0
Rounding per compound and total: 5, 15
Range from rounding: -115 to -85
Temperatures T0, T: 298.15, 1000 K
Reaction entropy, heat capacity: -6, -6 J/(mol K)
Entropy term at T: +6.0
Heat-capacity term at T: +3.0
Reaction Gibbs energy at T: -91
Entropy rounding at T: 3.0
Glassy silica penalty (rough input): 8
Film thickness: 5 nm
Extra interface energy (rough input): 2 J/m2
Interface penalty for this film: 7.6
Critical film thickness: 0.38 nm
Volume change: -2 cm3/mol, -3.6 percent
Bulk modulus (rough input): 100 GPa
Clamped strain penalty: 3.6
Gibbs energy with all penalties: -54
Silicon consumed: 9.5 nm
TiSi2, SiO2 formed: 6.8, 7.1 nm
SiO gas H, S (rough): -100 kJ/mol, 210 J/(mol K)
Si + SiO2 -> 2 SiO: 710 kJ/mol, 360 J/(mol K)
SiO pressure at T: 5e-07 Torr
H of MgO, Mg2Si (rough): -600, -80 kJ/mol
MgSiO3, Mg2SiO4 from oxides (rough): -35, -60 kJ/mol
MgO on Si, largest hull drop: 0 kJ/mol MgO
4 MgO + 2 Si -> Mg2SiO4 + Mg2Si: +37.5 kJ/mol MgO
```
